OPTIMUM DAMPING OF A TWO-POLE COLUMN-DRIVER BUFFER

PROBLEM

The output buffer of a display column driver is a unity-gain follower. Its amplifier is modelled by the open-loop gain

A(s) = ωu / [s (1 + s/ω2)],

where ωu is the unity-gain frequency of the integrator and ω2 is the second pole, both in rad/s. The buffer stays linear and starts from rest. Its input steps from code 0 to code 255 of an 8-bit converter with equal code steps, and the full step is 5 V. The natural frequency ωn = √(ωu ω2) is held at an assumed 6 × 10⁶ s⁻¹, while the ratio ω2/ωu is free.

The output has settled when its error is at most half a code step and stays so; equality counts as settled. Find the damping ratio ζ that gives the shortest settling time, that time, and the values of ωu and ω2. Compare with ζ = 1/√2 and ζ = 1.

SOLUTION

Result

Let ε be the allowed error divided by the full step, with 0 < ε < 1, and let L = ln(1/ε). At fixed ωn, the settling time is least when the first overshoot equals ε:

ζ* = L / √(π² + L²).

Numbers

Half a code step is 9.80 mV, so

ε = 1/(2 × 255) = 0.00196, L = 6.234, ζ* = 0.8930.

The error first falls to ε at the scaled time ωn t = 5.641, the root of x(τ) = ε for the function x in step 1. Hence

ts = 5.641 / (6 × 10⁶ s⁻¹) = 940 ns.

Step 1 also gives the two frequencies and their ratio:

ω2 = 2ζ* ωn = 1.07 × 10⁷ s⁻¹
ωu = ωn/(2ζ*) = 3.36 × 10⁶ s⁻¹
ω2/ωu = 4ζ*² = 3.19

Settling times at the same ωn:

ζ = 1/√2: 1230 ns
ζ = ζ*: 940 ns
ζ = 1: 1410 ns

The optimum takes 33.5 % less time than critical damping.

Proof

1. Error of the step response. Unity feedback gives

A/(1 + A) = ωu ω2 / (s² + ω2 s + ωu ω2).

Comparison with ωn²/(s² + 2ζωn s + ωn²) yields ωn² = ωu ω2 and 2ζωn = ω2. Let τ = ωn t, and let x be the remaining error divided by the full step. With primes for d/dτ,

x″ + 2ζx′ + x = 0, x(0) = 1, x′(0) = 0.

For 0 < ζ < 1 put ζ = cos φ, with 0 < φ < π/2. Then

x = exp(−τ cos φ) sin(τ sin φ + φ) / sin φ,
x′ = −exp(−τ cos φ) sin(τ sin φ) / sin φ.

The extrema after the start lie at τk = kπ/sin φ, k = 1, 2, …, alternate in sign, and have magnitudes exp(−kπ cot φ). The first is the overshoot. Setting it equal to ε gives π cot φ = L, hence cos φ = L/√(π² + L²) = ζ*. A larger ζ makes the overshoot smaller, a smaller ζ makes it larger.

2. Damping at or above ζ*. No extremum after the start exceeds ε, so settling ends when x first falls to ε. Let z = ∂x/∂ζ. Differentiating the equation of motion gives

z″ + 2ζz′ + z = −2x′, z(0) = z′(0) = 0.

The function h = −x′ is the response of the left-hand side to a unit impulse, so

z(τ) = 2 ∫₀^τ h(τ − u) h(u) du.

For ζ < 1, h is positive between 0 and τ1; for ζ ≥ 1 it is positive at all τ > 0. Thus z > 0 at the crossing. Since x′ < 0 there, the crossing moves later as ζ grows. Within this range ζ* is therefore the best choice.

3. Damping below ζ*: a lower bound. Now the overshoot exceeds ε. Let extremum k, with k ≥ 2, be the first whose magnitude is at most ε. The final entry into the band lies between extrema k − 1 and k, on the side of extremum k − 1. Write its scaled time as τs = (kπ − β)/sin φ, with φ < β < π. The condition |x| = ε becomes

τs cos φ = L + ln[sin(β − φ)/sin φ].

Define G(β) = exp(β cot φ) sin(β − φ)/sin φ. It increases on (0, π), because its derivative is exp(β cot φ) sin β/sin² φ. It runs from −1 to exp(π cot φ) > 1, so G(ψ) = 1 has one root ψ there, and ψ > φ.

The condition |x| = ε also reads G(β) = ε exp(kπ cot φ), which is at least 1 by the choice of k. Hence β ≥ ψ. On the interval from ψ − φ to π − φ the sine is smallest at an end. The end values are sin φ exp(−ψ cot φ) and sin φ, and the former is smaller. Therefore

τs ≥ B(φ), B(φ) = L/cos φ − ψ/sin φ.

At ζ* the same construction with k = 1 has G(β) = 1, so β = ψ and τs = B(φ*), where φ* = arccos ζ*.

4. The bound rises as damping falls. Differentiating G(ψ) = 1 gives dψ/dφ = 1 + ψ(cot φ − cot ψ), hence

cos φ · dB/dφ = L tan φ − cot φ (1 − ψ cot ψ).

For φ ≥ φ*, L tan φ ≥ π. To bound the other term, write G(ψ) = 1 as

cot φ sin ψ = cos ψ + exp(−ψ cot φ) < 1 + cos ψ,

so cot φ < cot(ψ/2). The factor 1 − ψ cot ψ is positive on (0, π), which leaves two cases.

• ψ ≤ π/2: since ψ ≥ sin ψ, the term is below cot(ψ/2)(1 − cos ψ) = sin ψ ≤ 1.
• ψ > π/2: with q = cot(ψ/2) < 1, the term is below q + ψ(1 − q²)/2 < 1 + π/2.

Both limits are below π, so dB/dφ > 0. Every ζ below ζ* thus has τs ≥ B(φ) > B(φ*), a longer settling time than at ζ*. With step 2 this proves the result. ∎

Consequence for design tolerance

The settling time jumps at ζ*. Just below it, the overshoot leaves the band and the output re-enters just after the peak. As ζ approaches ζ* from below, the settling time therefore tends to the peak time π/(ωn sin φ*) = 1160 ns, instead of 940 ns. From above it tends continuously to the optimum.